# Field enhancement in a long elliptical air void in a dielectric: a program that tests the result

```python
"""Field inside an infinitely long elliptical void in a dielectric.

Result under test:  E_in / E0 = F = k (a + b) / (k a + b)
  a, b : semi-axes of the void along and across the applied field (nm)
  k    : relative permittivity of the surrounding dielectric (void: 1)
  E0   : uniform field in the dielectric far from the void
The independent road is a boundary integral equation for the surface charge.
It assumes neither a uniform interior field nor any conformal map.
Fields are handled as the complex number E_x - i E_y, in units of E0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def enhancement(a, b, k):
    return k * (a + b) / (k * a + b)


def dipole_coefficient(a, b, k):
    """P / E0 in the distant potential -E0 x + P x / r^2 (nm^2)."""
    return -a * b * (k - 1) * (a + b) / (2 * (k * a + b))


def solve_field(contours, spacing=None, n=400):
    """Return a function giving the field at complex points.

    contours: list of (semi-axis x, semi-axis y, k inside, k outside).
    spacing: None for an unbounded dielectric, otherwise the distance between
    two flat electrodes at x = 0 and x = spacing; the void is then midway.
    """
    centre = 0.0 if spacing is None else spacing / 2
    angle = 2 * np.pi * (np.arange(n) + 0.5) / n
    nodes, normals, weights, curvatures, contrasts = [], [], [], [], []
    for ax, by, k_in, k_out in contours:
        tangent = -ax * np.sin(angle) + 1j * by * np.cos(angle)
        speed = abs(tangent)
        nodes.append(centre + ax * np.cos(angle) + 1j * by * np.sin(angle))
        normals.append(-1j * tangent / speed)
        weights.append(speed * 2 * np.pi / n)
        curvatures.append(ax * by / speed**3)
        contrasts.append(np.full(n, (k_out - k_in) / (k_out + k_in)))
    node, normal, weight, curvature, contrast = map(
        np.concatenate, (nodes, normals, weights, curvatures, contrasts))

    def direct(difference):
        if spacing is None:
            return 1 / (2 * np.pi * difference)
        return 1 / (4 * spacing * np.tan(np.pi * difference / (2 * spacing)))

    def image(points):
        if spacing is None:
            return 0.0
        total = points[:, None] + node.conj()[None, :]
        return 1 / (4 * spacing * np.tan(np.pi * total / (2 * spacing)))

    difference = node[:, None] - node[None, :]
    np.fill_diagonal(difference, 1.0)  # placeholder, replaced just below
    matrix = np.real(direct(difference) * normal[:, None])
    np.fill_diagonal(matrix, curvature / (4 * np.pi))  # smooth limit
    matrix = matrix - np.real(image(node) * normal[:, None])
    system = np.eye(len(node)) + 2 * contrast[:, None] * matrix * weight
    charge = np.linalg.solve(system, -2 * contrast * normal.real) * weight

    def field(points):
        points = np.atleast_1d(np.asarray(points, dtype=complex))
        kernel = direct(points[:, None] - node[None, :]) - image(points)
        return 1 + kernel @ charge

    return field


def centre_field(contours, spacing=None, n=400):
    middle = 0.0 if spacing is None else spacing / 2
    return solve_field(contours, spacing, n)(middle)[0].real


# Test 1: value and uniformity of the interior field for several shapes
worst_interior = 0.0
for a_t, b_t, k_t in [(10, 20, 3.0), (20, 10, 3.0), (10, 10, 2.5),
                      (4, 20, 4.0), (20, 4, 2.0), (7, 11, 12.0)]:
    inside = np.array([0, 0.5 * a_t, 0.5j * b_t, 0.4 * a_t - 0.5j * b_t])
    computed = solve_field([(a_t, b_t, 1.0, k_t)])(inside)
    error = np.max(abs(computed - enhancement(a_t, b_t, k_t)))
    worst_interior = max(worst_interior, error)
assert worst_interior < 1e-8

# Worked example: rough typical values for a keyhole void in low-k fill
k, a, b = 3.0, 10.0, 20.0
line_spacing, line_height, bias = 100.0, 200.0, 3.3   # nm, nm, V
applied = bias / line_spacing * 10                  # 1 V/nm = 10 MV/cm
factor = enhancement(a, b, k)
void_field = factor * applied
void_voltage = void_field / 10 * 2 * a
P = dipole_coefficient(a, b, k)

# Test 2: closed exterior field against the integral equation
isolated = solve_field([(a, b, 1.0, k)], n=800)
turn = np.linspace(0, 2 * np.pi, 73)
outside = np.concatenate([s * (a * np.cos(turn) + 1j * b * np.sin(turn))
                          for s in (1.05, 1.2, 1.6, 3.0)])
focal = a**2 - b**2
root = np.sqrt(outside**2 - focal + 0j)
zeta_1, zeta_2 = (outside + root) / 2, (outside - root) / 2
zeta = np.where(abs(zeta_1) > abs(zeta_2), zeta_1, zeta_2)
exterior_formula = 1 + P / (zeta**2 - focal / 4)
exterior_numeric = isolated(outside)
exterior_error = np.max(abs(exterior_formula - exterior_numeric))
assert exterior_error < 1e-7
assert np.max(abs(exterior_numeric)) < factor

# Test 3: dielectric field at the wall, by extrapolation from outside
# (a cubic through four points; its truncation error sets the tolerance)
gap = np.array([0.4, 0.8, 1.2, 1.6])
flank = np.polyfit(gap, isolated(1j * (b + gap)).real, 3)[-1]
facing = np.polyfit(gap, isolated(a + gap).real, 3)[-1]
assert abs(flank / factor - 1) < 5e-3
assert abs(facing / (factor / k) - 1) < 5e-3

# Test 4: leading electrode correction and the order of its remainder
remainders = []
for wide in (400.0, 800.0):
    shift = centre_field([(a, b, 1.0, k)], wide) / factor - 1
    remainders.append(shift - np.pi**2 * P / (3 * wide**2))
remainder_ratio = remainders[0] / remainders[1]
assert abs(remainder_ratio - 16) < 0.5

# Electrode effect at the example spacing and at tighter spacings
spacings = [line_spacing, 60.0, 40.0, 30.0]
bounded = [centre_field([(a, b, 1.0, k)], s) for s in spacings]
refined = centre_field([(a, b, 1.0, k)], spacings[-1], n=800)
assert abs(refined - bounded[-1]) < 1e-7
leading_shift = np.pi**2 * P / (3 * line_spacing**2)

# Process-damaged skin of higher permittivity on the void wall
skin, k_skin = 2.0, 4.0
hollow = centre_field([(a, b, 1.0, 1.0), (a + skin, b + skin, 1.0, k)])
assert abs(hollow - enhancement(a + skin, b + skin, k)) < 1e-8
skinned = centre_field([(a, b, 1.0, k_skin), (a + skin, b + skin, k_skin, k)])

# Line edges, gas ionisation, tunnelling, strength of the solid
edge_decay = np.exp(-np.pi * line_height / line_spacing)
ionisation, barrier, strength = 12.0, 4.0, 5.0   # eV, eV, MV/cm: all rough
assert void_voltage < ionisation and void_voltage < barrier


def decay_rate(x_nm):
    energy = (barrier - void_field / 10 * x_nm) * const.e
    return 2 * np.sqrt(2 * const.m_e * energy) / const.hbar * 1e-9


wkb_exponent = quad(decay_rate, 0, 2 * a)[0]
onset = strength / factor

print("INPUTS (rough typical values)")
print(f"relative permittivity k = {k:.1f}")
print(f"semi-axis a along field = {a:.0f} nm")
print(f"semi-axis b across field = {b:.0f} nm")
print(f"line spacing = {line_spacing:.0f} nm")
print(f"line height = {line_height:.0f} nm")
print(f"bias = {bias:.1f} V")
print("RESULTS, ISOLATED VOID")
print(f"applied field E0 = {applied:.3f} MV/cm")
print(f"enhancement F = {factor:.4f}")
print(f"void field = {void_field:.3f} MV/cm = {void_field/10:.4f} V/nm")
print(f"voltage across void = {void_voltage:.3f} V")
print(f"dipole coefficient P/E0 = {P:.1f} nm^2")
print(f"solid field at flank (0,b) = {void_field:.3f} MV/cm")
print(f"solid field at (a,0) = {void_field/k:.3f} MV/cm")
print(f"F with a and b exchanged = {enhancement(b, a, k):.4f}")
print(f"F for a circle = {enhancement(a, a, k):.4f}")
print(f"F for b/a = 100 = {enhancement(1, 100, k):.4f}")
print(f"F for a/b = 100 = {enhancement(100, 1, k):.4f}")
print("TESTS BY SURFACE-CHARGE EQUATION")
print(f"numerical F of example = {isolated(0)[0].real:.8f}")
print(f"worst interior error, six shapes = {worst_interior:.1e} E0")
print(f"worst exterior error = {exterior_error:.1e} E0")
print(f"extrapolated flank field = {flank:.4f} E0")
print(f"extrapolated field at (a,0) = {facing:.4f} E0")
print(f"remainder ratio, S = 400 to 800 nm = {remainder_ratio:.2f}")
print("NEGLECTED EFFECTS")
print(f"leading electrode shift = {100*leading_shift:.2f} %")
for s, value in zip(spacings, bounded):
    print(f"spacing {s:.0f} nm: centre field = {value:.4f} V/S, "
          f"shift = {100*(value/factor-1):.2f} %")
print(f"skin thickness = {skin:.0f} nm, skin permittivity = {k_skin:.1f}")
print(f"centre field with skin = {skinned:.4f} E0, "
      f"shift = {100*(skinned/factor-1):.2f} %")
print(f"mid-height edge decay factor, opposite voltages = {edge_decay:.4f}")
print(f"rough ionisation threshold = {ionisation:.0f} eV")
print(f"electron energy gain across uncharged void = {void_voltage:.3f} eV")
print(f"rough tunnel barrier = {barrier:.0f} eV")
print(f"WKB exponent across uncharged void = {wkb_exponent:.0f}")
print(f"rough low-k strength = {strength:.0f} MV/cm")
print(f"applied field when flank reaches it, uncharged void = {onset:.2f} MV/cm")
print("all assertions hold")
```

It prints:

```
INPUTS (rough typical values)
relative permittivity k = 3.0
semi-axis a along field = 10 nm
semi-axis b across field = 20 nm
line spacing = 100 nm
line height = 200 nm
bias = 3.3 V
RESULTS, ISOLATED VOID
applied field E0 = 0.330 MV/cm
enhancement F = 1.8000
void field = 0.594 MV/cm = 0.0594 V/nm
voltage across void = 1.188 V
dipole coefficient P/E0 = -120.0 nm^2
solid field at flank (0,b) = 0.594 MV/cm
solid field at (a,0) = 0.198 MV/cm
F with a and b exchanged = 1.2857
F for a circle = 1.5000
F for b/a = 100 = 2.9417
F for a/b = 100 = 1.0066
TESTS BY SURFACE-CHARGE EQUATION
numerical F of example = 1.80000000
worst interior error, six shapes = 8.9e-16 E0
worst exterior error = 2.8e-09 E0
extrapolated flank field = 1.7985 E0
extrapolated field at (a,0) = 0.6000 E0
remainder ratio, S = 400 to 800 nm = 15.95
NEGLECTED EFFECTS
leading electrode shift = -3.95 %
spacing 100 nm: centre field = 1.7327 V/S, shift = -3.74 %
spacing 60 nm: centre field = 1.6287 V/S, shift = -9.52 %
spacing 40 nm: centre field = 1.4674 V/S, shift = -18.48 %
spacing 30 nm: centre field = 1.3024 V/S, shift = -27.64 %
skin thickness = 2 nm, skin permittivity = 4.0
centre field with skin = 1.7744 E0, shift = -1.42 %
mid-height edge decay factor, opposite voltages = 0.0019
rough ionisation threshold = 12 eV
electron energy gain across uncharged void = 1.188 eV
rough tunnel barrier = 4 eV
WKB exponent across uncharged void = 378
rough low-k strength = 5 MV/cm
applied field when flank reaches it, uncharged void = 2.78 MV/cm
all assertions hold
```
